\section*{Switched Polarization and Remanence from a PUND Measurement}

\section*{Problem}

A ferroelectric capacitor is measured with the PUND sequence (positive, up, negative, down). A negative preset pulse first brings the film into its negative remanent state. Two equal positive pulses follow, separated by an interval at zero field. The first (P) reverses the polarization; the second (U) finds it already reversed. Two equal negative pulses, N and D, then repeat the procedure with the opposite sign. The charges per electrode area supplied during the first two pulses are
\[
Q_P=70\ \mu\mathrm{C/cm^2},\qquad Q_U=20\ \mu\mathrm{C/cm^2}.
\]

\begin{enumerate}
\item Find the switched polarization, meaning the difference between the two polarization states at zero field.
\item Find the remanent polarization, assuming that the two states are symmetric.
\item Explain what the nonswitching charge can contain, and whether its composition affects the answers.
\item Determine what the two charges still tell us if the states are not symmetric, and what the negative pulses add.
\end{enumerate}

\section*{Solution}

\subsection*{Charge balance for the two pulses}

Count polarization as positive along the field of the P pulse. Let $P_-$ be the ferroelectric polarization at zero field before the P pulse, and $P_+$ that before the U pulse. At the top of a pulse the ferroelectric polarization is $P_{\rm top}$. The external circuit supplies three contributions per unit area:
\begin{itemize}
\item the change of ferroelectric polarization, final value minus initial value;
\item the linear dielectric charge $Q_{\rm d}=\varepsilon_0\varepsilon_r E$, which includes the vacuum term and starts from zero because the field does;
\item the leakage charge $Q_{\rm l}$, the time integral of the conduction current density.
\end{itemize}
Three conditions are assumed. The pulses have the same shape and are read at the same moment; they reach the same top state; and they carry the same leakage charge. Then
\begin{align}
Q_P&=P_{\rm top}-P_-+Q_{\rm d}+Q_{\rm l},\label{eq:p}\\
Q_U&=P_{\rm top}-P_++Q_{\rm d}+Q_{\rm l}.\label{eq:u}
\end{align}
Subtracting the second equation from the first gives
\begin{align}
Q_P-Q_U
&=(P_{\rm top}-P_-+Q_{\rm d}+Q_{\rm l})-(P_{\rm top}-P_++Q_{\rm d}+Q_{\rm l})\nonumber\\
&=P_+-P_-\equiv\Delta P.\label{eq:diff}
\end{align}
The minus sign in front of $P_+$ in Eq.~\eqref{eq:u} becomes a plus sign, while the three common terms cancel without having to be known.

\subsection*{Switched polarization and remanence}

For the given charges,
\[
\Delta P=70-20=50\ \mu\mathrm{C/cm^2}=0.50\ \mathrm{C/m^2}.
\]
Symmetric states satisfy $P_+=P_r$ and $P_-=-P_r$. Therefore
\begin{equation}
\Delta P=P_r-(-P_r)=2P_r,\qquad
P_r=\frac{Q_P-Q_U}{2},\label{eq:pr}
\end{equation}
and
\[
P_r=\frac{50}{2}=25\ \mu\mathrm{C/cm^2}=0.25\ \mathrm{C/m^2}.
\]
The factor of two arises because switching carries the film from $-P_r$ through zero to $+P_r$.

Halving $Q_P$ alone would give $35\ \mu\mathrm{C/cm^2}$, which exceeds the remanence by $Q_U/2=10\ \mu\mathrm{C/cm^2}$. Half the sum of the charges is not a remanence either. With symmetric states, adding Eqs.~\eqref{eq:p} and \eqref{eq:u} cancels $P_-+P_+$, so that
\[
\frac{Q_P+Q_U}{2}=P_{\rm top}+Q_{\rm d}+Q_{\rm l}=45\ \mu\mathrm{C/cm^2}.
\]
This is the ferroelectric polarization at the pulse top plus the dielectric and leakage charges.

\subsection*{Reading the charge after the pulse}

Some instruments report the charge after the field has returned to zero. The linear dielectric charge has then flowed back. If both pulses leave the film in the state $P_+$, and $Q_{\rm l}'$ is the leakage over the whole pulse,
\[
Q_P'=P_+-P_-+Q_{\rm l}',\qquad Q_U'=P_+-P_++Q_{\rm l}'=Q_{\rm l}'.
\]
Their difference is again $\Delta P$. The individual charges depend on the moment of reading, so a top reading of one pulse must not be combined with an end reading of the other.

\subsection*{What the nonswitching charge contains}

The Preisach model represents the film by relays, each with a state $s=\pm1$, an upper switching field $\alpha$ and a lower one $\beta<\alpha$. A relay goes up when the field rises to $\alpha$, goes down when it falls to $\beta$, and otherwise keeps its state. With weights $w_i$ that add to one,
\[
P=P_{\rm sat}\sum_i w_i s_i .
\]
After a saturating pulse has returned to zero field, there are three groups:
\begin{itemize}
\item relays with $\beta<0<\alpha$ remember the sign of the last pulse;
\item relays with $\beta>0$ are down at zero field, whichever pulse came before;
\item relays with $\alpha<0$ are up at zero field, whichever pulse came before.
\end{itemize}
Let the weights of these groups be $w_{\rm m}$, $w_{\rm b}$ and $w_{\rm a}$. Then
\begin{align*}
P_+&=P_{\rm sat}(w_{\rm m}-w_{\rm b}+w_{\rm a}),\\
P_-&=P_{\rm sat}(-w_{\rm m}-w_{\rm b}+w_{\rm a}),\\
P_+-P_-&=2P_{\rm sat}w_{\rm m}.
\end{align*}
Only the relays with memory enter the switched polarization. A relay with $\beta>0$ goes up during both positive pulses and falls back after each, so it adds equally to $Q_P$ and $Q_U$. The result is therefore a remanent polarization, not the saturation polarization. For a symmetric distribution $w_{\rm a}=w_{\rm b}$, and $P_r=P_{\rm sat}w_{\rm m}$.

A model capacitor shows how the $20\ \mu\mathrm{C/cm^2}$ might be made up. It has a smooth, symmetric distribution of relays, a linear dielectric response and ohmic leakage. The pulse amplitude is $4.0$ MV/cm, above all the switching fields. Each ramp lasts $1.0\ \mu$s and the flat top $8.0\ \mu$s; the conductivity is $6.0\times10^{-8}$ S/cm. Requiring the simulated charges to be 70 and $20\ \mu\mathrm{C/cm^2}$ at the end of the flat top fixes $P_{\rm sat}=25.95\ \mu\mathrm{C/cm^2}$ and $\varepsilon_r=48.0$.

The leakage current density at the top is $(6.0\times10^{-8})(4.0\times10^{6})=0.24\ \mathrm{A/cm^2}$. The linear ramp counts as half its duration, so the effective time is $8.5\ \mu$s and $Q_{\rm l}=2.04\ \mu\mathrm{C/cm^2}$. The dielectric charge is $Q_{\rm d}=17.01\ \mu\mathrm{C/cm^2}$, and the relays that switch back supply $P_{\rm sat}-P_r=0.95\ \mu\mathrm{C/cm^2}$. Thus
\[
Q_U=0.95+17.01+2.04=20.00\ \mu\mathrm{C/cm^2}.
\]
This division belongs to the model; the two measured charges do not determine it.

A separately swept loop of the model's ferroelectric polarization crosses zero field at $+25.00$ and $-25.00\ \mu\mathrm{C/cm^2}$, in agreement with Eq.~\eqref{eq:pr}. Read after the pulse, the charges are 52.16 and $2.16\ \mu\mathrm{C/cm^2}$, again 50.00 apart. If the permittivity is doubled and the conductivity tripled, with the relays and pulses held fixed, the top charges rise to 91.09 and $41.09\ \mu\mathrm{C/cm^2}$. Their difference remains $50.00\ \mu\mathrm{C/cm^2}$.

\subsection*{States that are not symmetric}

Equation~\eqref{eq:diff} does not use symmetry; the halving does. Adding the same constant to $P_+$, $P_-$ and $P_{\rm top}$ leaves both charges unchanged, so they cannot reveal where zero polarization lies. For $P_-<0<P_+$,
\[
\frac{Q_P-Q_U}{2}=\frac{P_++|P_-|}{2},
\]
which is the mean of the two remanence magnitudes.

For the negative pulses, let $P_{\rm bot}$ be the polarization at full negative field, and let the dielectric and leakage charges be opposite to those of the positive pulses. The charges are negative, with magnitudes
\begin{align*}
|Q_N|&=P_+-P_{\rm bot}+Q_{\rm d}+Q_{\rm l},\\
|Q_D|&=P_--P_{\rm bot}+Q_{\rm d}+Q_{\rm l}.
\end{align*}
Hence $|Q_N|-|Q_D|=P_+-P_-$, the same difference as before. Agreement between the two differences is therefore no proof of symmetry. Comparing the two switching pulses gives different information:
\begin{align*}
|Q_N|-Q_P
&=(P_+-P_{\rm bot}+Q_{\rm d}+Q_{\rm l})-(P_{\rm top}-P_-+Q_{\rm d}+Q_{\rm l})\\
&=P_++P_--(P_{\rm top}+P_{\rm bot}).
\end{align*}
If the two full-field states are opposite, $P_{\rm bot}=-P_{\rm top}$, this reduces to $P_++P_-$, which vanishes for symmetric remanences. That condition is an additional assumption, which the charges cannot confirm.

Shifting all switching fields of the model by $+0.4$ MV/cm, with everything else held fixed, gives $Q_P=70.89$, $Q_U=24.74$, $Q_N=-65.26$ and $Q_D=-19.11\ \mu\mathrm{C/cm^2}$. Both differences of magnitudes are $46.15\ \mu\mathrm{C/cm^2}$, and half of this is about $23.1\ \mu\mathrm{C/cm^2}$. The swept loop, however, has remanences $+20.3$ and $-25.9\ \mu\mathrm{C/cm^2}$. The switching pulses expose the asymmetry: $|Q_N|-Q_P=-5.63\ \mu\mathrm{C/cm^2}$, which equals the sum of the two signed remanences.

\subsection*{Relaxation and incomplete switching}

If the polarization relaxes between pulses, $P_-$ and $P_+$ in Eq.~\eqref{eq:diff} are the values just before the P and U pulses. If these two values are still opposite and equal in size, half the difference is the remanence that has survived the waiting time; otherwise it is only half the separation of the two relaxed states. In the unbiased model, relaxation can be imitated by briefly applying an opposing field of $0.5$ MV/cm after each pulse. Relays with memory whose switching field in that direction is smaller than this switch back. Most of them then end in the same state after a pulse of either sign and drop out of the difference; the few that switch back after both signs count negatively. Half the difference falls from 25.0 to $18.0\ \mu\mathrm{C/cm^2}$.

Pulses too weak to saturate the film have a similar effect. With an amplitude of $1.2$ MV/cm, the result also depends on the history of the film: after saturation in the negative direction, the first positive pulse switches up some relays that need a larger field to return. Once the film has been through one positive and one negative pulse of this amplitude, relays that need a larger field in either direction no longer take part. Half the difference measured from then on is $9.9\ \mu\mathrm{C/cm^2}$. It describes the part of the film switched both ways, not the remanence of the saturated loop. The sizes of both reductions depend on the distribution of relays chosen.

Switching may also be too slow for the first pulse. Suppose that an amount $x$ of the polarization change is missing from the P pulse and occurs during the U pulse instead. Then $Q_P$ is too small by $x$ and $Q_U$ too large by $x$. The difference is low by $2x$, and the inferred remanence by $x$.

\subsection*{Comparison with real films}

A remanence of $25\ \mu\mathrm{C/cm^2}$ lies within the range of common ferroelectric thin films, roughly ten to a few tens of $\mu\mathrm{C/cm^2}$. The model's switching fields suit films based on hafnium oxide, whose coercive fields are roughly 1 MV/cm; they are far above those usual for perovskite films. Its pulse amplitude of 4 MV/cm is close to the breakdown field of many hafnium oxide films, so a real measurement may have to use weaker pulses and check that the film still saturates. A relative permittivity of 48 is somewhat high for hafnium oxide films, where about 30 is typical. Real devices can break the assumption of equal leakage, for instance when the conductivity drifts under repeated pulses. If the U pulse carries $2\ \mu\mathrm{C/cm^2}$ more leakage than the P pulse, $\Delta P$ comes out low by $2\ \mu\mathrm{C/cm^2}$ and $P_r$ by $1\ \mu\mathrm{C/cm^2}$, or 4\% of the value found here. The numerical output below lists the values for the model capacitor.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Given switching charge Q_P: 70.0 uC/cm^2
Given nonswitching charge Q_U: 20.0 uC/cm^2
Switched polarization: 50.0 uC/cm^2 = 0.50 C/m^2
Remanence, symmetric states: 25.0 uC/cm^2 = 0.25 C/m^2
Half the sum of the charges: 45.0 uC/cm^2
Half of Q_P alone (wrong remanence): 35.0 uC/cm^2
MODEL CAPACITOR
Pulse amplitude: 4.0 MV/cm
Each ramp: 1.0 us; flat top: 8.0 us
Leakage conductivity: 6.0e-08 S/cm
Solved saturation polarization: 25.95 uC/cm^2
Solved relative permittivity: 48.0 (no unit)
Simulated Q_P, Q_U at top: 70.00, 20.00 uC/cm^2
Simulated Q_P, Q_U after pulse: 52.16, 2.16 uC/cm^2
Loop remanences: 25.00, -25.00 uC/cm^2
Part of Q_U, relays that switch back: 0.95 uC/cm^2
Part of Q_U, linear dielectric: 17.01 uC/cm^2
Part of Q_U, leakage: 2.04 uC/cm^2
DOUBLE PERMITTIVITY, TRIPLE LEAKAGE
Q_P, Q_U: 91.09, 41.09 uC/cm^2
Difference: 50.00 uC/cm^2
BUILT-IN BIAS: switching fields shifted by +0.4 MV/cm
Q_P, Q_U: 70.89, 24.74 uC/cm^2
Q_N, Q_D: -65.26, -19.11 uC/cm^2
Loop remanences: 20.26, -25.89 uC/cm^2
Half of Q_P - Q_U: 23.07 uC/cm^2
|Q_N| - Q_P: -5.63 uC/cm^2
RELAXATION AND WEAK PULSES (no bias)
Opposing field between pulses: 0.5 MV/cm
Half difference after relaxation: 18.00 uC/cm^2
Weak pulse amplitude: 1.2 MV/cm
Half difference with weak pulses: 9.87 uC/cm^2
\end{verbatim}
